# Field penetration and exchange-driven negative compressibility of a two-dimensional electron gas, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: balance of charge and potential

A gate above a two-dimensional electron gas applies a field $E_0$ to it. Part of any change of this field may appear below the gas, where a second conducting layer, the detector, receives it as a field $E_p$. The quantity sought is the ratio $P=\delta E_p/\delta E_0$ for small, slow, uniform changes.

Dimensions fix most of the answer. $P$ is a pure number. The gas enters through the derivative $\mu'=d\mu/dn$ of its chemical potential $\mu$ with respect to its density $n$ per area, which has the dimension energy times area. The electrostatics enters through $e^2/\varepsilon$, an energy times a length. Their quotient is therefore a length,

$$\lambda=\frac{\varepsilon}{e^2}\frac{d\mu}{dn},$$

and $P$ can depend on this length only through its ratio to the other lengths of the structure.

The same argument restricts $\lambda$. A gas without interaction, at zero temperature, offers $\hbar^2/m$ and $n$. An energy times an area can be made from these only as a number times $\hbar^2/m$, so the kinetic part of $\lambda$ does not depend on density. It is a number $c_1$ times the effective Bohr radius

$$a=\frac{4\pi\varepsilon\hbar^2}{me^2}.$$

Exchange, to first order in the interaction, is the Coulomb energy averaged over plane waves. Plane waves do not contain the mass, so $\mu'$ from exchange is $e^2/\varepsilon$ times a length, and the one length available is $n^{-1/2}$. Hence

$$\lambda=c_1a-\frac{c_2}{\sqrt n}.$$

If $c_1$ and $c_2$ are both positive, $\lambda$ changes sign at a density proportional to $1/a^2$. What remains is to find the two numbers and the dependence of $P$ on $\lambda$.

**Geometry and signs.** The $z$ axis points from the gate to the detector. The gate lies at $z=-d_1$, the gas at $z=0$ and the detector at $z=d_2$. Fields are $z$ components, $E=-d\phi/dz$, and $e>0$, so an electron has charge $-e$ and potential energy $-e\phi$. The permittivity $\varepsilon$ is uniform. The gas has density $n_1$ and the detector $n_2$; their chemical potentials $\mu_1(n_1)$ and $\mu_2(n_2)$ are measured from their own subband edges. Contacts hold both layers at fixed electrochemical potentials. No field passes below the detector.

**Charge.** Across a thin sheet the field rises by its charge per area divided by $\varepsilon$. Donors and other fixed charges do not change, so they drop out of the increments. At the gas,

$$\delta E_p-\delta E_0=-\frac{e\,\delta n_1}{\varepsilon},\qquad\text{so}\qquad \delta n_1=\frac{\varepsilon}{e}(\delta E_0-\delta E_p).$$

At the detector the field below is zero, which gives

$$0-\delta E_p=-\frac{e\,\delta n_2}{\varepsilon},\qquad\text{so}\qquad \delta n_2=\frac{\varepsilon}{e}\,\delta E_p .$$

**Potential.** The electrochemical potential of a layer is $\mu-e\phi$ plus a constant band energy. Since it is fixed, $\delta\mu_1=e\,\delta\phi_1$ and $\delta\mu_2=e\,\delta\phi_2$. Integration of the field between the layers gives $\delta\phi_1-\delta\phi_2=d_2\,\delta E_p$. Therefore

$$e\,d_2\,\delta E_p=\mu_1'\,\delta n_1-\mu_2'\,\delta n_2 .$$

Insert the two density changes and divide by $e$. Each factor $\varepsilon\mu'/e^2$ is the length $\lambda$ of its layer:

$$d_2\,\delta E_p=\lambda_1(\delta E_0-\delta E_p)-\lambda_2\,\delta E_p .$$

Collecting the terms with $\delta E_p$ on the left gives

$$P=\frac{\delta E_p}{\delta E_0}=\frac{\lambda_1}{d_2+\lambda_1+\lambda_2}.$$

An ideal metal as detector has $\lambda_2=0$. If $\lambda_1=0$, the gas holds its potential fixed whatever its density and nothing penetrates. If $\lambda_1$ is very large and positive, the gas hardly accepts charge and $P$ approaches 1.

The compressibility of the gas is $K=1/(n^2\mu')$, so $\lambda$ and $K$ have the same sign. Here $\mu$ excludes the average electrostatic potential; $K$ thus describes electrons together with a neutralizing charge that follows their density. A negative $K$ does not mean that the whole capacitor collapses, because its field energy also resists a change of density.

The gate voltage follows from the same relations. Relative to the contact of the gas, the gate potential changes by $d_1\delta E_0+\delta\phi_1$. Since $\delta\phi_1=d_2\delta E_p+\delta\phi_2$ and $\delta\phi_2=\mu_2'\delta n_2/e=\lambda_2\delta E_p$,

$$\delta V_g=d_1\,\delta E_0+(d_2+\lambda_2)\,\delta E_p .$$

**Kinetic part of the chemical potential.** Take a parabolic band with isotropic mass $m$, two equally filled spin states and zero temperature. States are filled up to the wavenumber $k_F$, so

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n},\qquad \frac{dk_F}{dn}=\frac{\pi}{k_F}.$$

The last relation comes from $2k_F\,dk_F=2\pi\,dn$. The kinetic energy of the last electron is

$$\frac{\hbar^2k_F^2}{2m}=\frac{\pi\hbar^2}{m}n .$$

Its derivative is $\pi\hbar^2/m$, and hence

$$\lambda_{\rm kin}=\frac{\pi\varepsilon\hbar^2}{me^2}=\frac a4 .$$

**Exchange energy of one pair.** Two electrons of equal spin in plane waves $\mathbf k$ and $\mathbf k'$ on an area $A$ have an antisymmetric wavefunction. Its squared magnitude is

$$\frac1{A^2}\left[1-\cos\big((\mathbf k-\mathbf k')\cdot(\mathbf r_1-\mathbf r_2)\big)\right].$$

The first term gives the classical repulsion of two uniform charges, which is already contained in $\phi$. The second lowers the energy by $v(q)/A$, where $q=|\mathbf k-\mathbf k'|$ and $v(q)$ is the Fourier transform of the Coulomb energy in the plane. For opposite spins the second term is absent.

To find $v(q)$, consider a sheet of charge $\sigma\cos qx$. Its potential is $\phi_0\cos(qx)\,e^{-q|z|}$, which satisfies Laplace's equation off the sheet. The field jumps by $2q\phi_0\cos qx$ there, so $2q\phi_0=\sigma/\varepsilon$ and $\phi_0=\sigma/(2\varepsilon q)$. Hence

$$v(q)=\frac{e^2}{2\varepsilon q}.$$

**Exchange at the Fermi edge.** Let $f_k$ be the occupation of a state of given spin. The energy per area, apart from the classical repulsion, is

$$2\int\!\frac{d^2k}{(2\pi)^2}\frac{\hbar^2k^2}{2m}f_k-\int\!\frac{d^2k}{(2\pi)^2}\int\!\frac{d^2k'}{(2\pi)^2}v(|\mathbf k-\mathbf k'|)f_kf_{k'} .$$

The second term has a factor 2 for spin and a factor $1/2$ against double counting. When a few electrons are added at the edge, the variation of this term produces two equal contributions. Per added electron the energy rises by the kinetic energy plus

$$\mu_x=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,v(|\mathbf k-\mathbf k'|),\qquad |\mathbf k|=k_F .$$

This is the exchange part of $\mu$. Set $\mathbf k'=\mathbf k+\mathbf q$. The condition $|\mathbf k+\mathbf q|<k_F$ becomes $q^2+2\mathbf k\cdot\mathbf q<0$. If $\theta$ is the angle between $\mathbf q$ and $-\mathbf k$, this is $\cos\theta>q/(2k_F)$. The allowed angles span $2\arccos(q/2k_F)$, and $q$ runs from 0 to $2k_F$:

$$\mu_x=-\frac1{4\pi^2}\int_0^{2k_F}q\,dq\;2\arccos\!\left(\frac q{2k_F}\right)\frac{e^2}{2\varepsilon q}
=-\frac{e^2}{4\pi^2\varepsilon}\int_0^{2k_F}\arccos\!\left(\frac q{2k_F}\right)dq .$$

With $q=2k_F\cos\alpha$ the integral becomes

$$2k_F\int_0^{\pi/2}\alpha\sin\alpha\,d\alpha=2k_F\big[\sin\alpha-\alpha\cos\alpha\big]_0^{\pi/2}=2k_F .$$

Therefore

$$\mu_x=-\frac{e^2k_F}{2\pi^2\varepsilon},\qquad
\frac{d\mu_x}{dn}=-\frac{e^2}{2\pi^2\varepsilon}\,\frac{\pi}{k_F}=-\frac{e^2}{2\pi\varepsilon k_F},\qquad
\lambda_x=-\frac1{2\pi k_F}.$$

**Sign change.** The sum is

$$\lambda=\frac a4-\frac1{2\pi k_F},$$

which has the form required by dimensions, with $c_1=1/4$ and $c_2=1/(2\pi\sqrt{2\pi})$. It vanishes at $k_Fa=2/\pi$, that is, at

$$n_c=\frac{k_F^2}{2\pi}=\frac{2}{\pi^3a^2}.$$

With the usual parameter $r_s=1/(a\sqrt{\pi n})$, this is $r_s=\pi/\sqrt2\approx2.22$. Below $n_c$ the exchange term wins, and $P<0$ as long as $d_2+\lambda_1+\lambda_2>0$.

The reversed field has a direct meaning. An increase of $E_0$ draws electrons into the gas. Below $n_c$ each added electron lowers $\mu_1$, so the gas takes more charge than is needed to end the added field. The excess negative charge produces a field change of opposite sign below the gas.

**A gallium nitride example.** Take two channels in a non-polar GaN/AlGaN structure, with rough values $m=0.20$ electron masses and relative permittivity 10. The upper channel is near pinch-off with $n_1=4.0\times10^{11}\ \mathrm{cm^{-2}}=0.0040\ \mathrm{nm^{-2}}$; the lower one has $n_2=8.0\times10^{12}\ \mathrm{cm^{-2}}$. Both distances are 20 nm. The Bohr radius is $a=2.646$ nm, and $k_F=\sqrt{2\pi\times0.0040}=0.1585\ \mathrm{nm^{-1}}$. Then

$$\lambda_1=0.6615-1.0039\approx-0.342\ \mathrm{nm}.$$

The same formula gives $\lambda_2=0.437$ nm for the denser detector, and

$$P=\frac{-0.3425}{20-0.3425+0.4370}=-0.0170 .$$

A step of 2.0 kV/cm above the gas thus gives about $-34$ V/cm below it. Complete screening would need a density step of $1.105\times10^{10}\ \mathrm{cm^{-2}}$; the gas takes $1-P=1.017$ times as much, or $1.124\times10^{10}\ \mathrm{cm^{-2}}$. The gate step is $4.00-0.07=3.93$ mV. If exchange in the upper gas is removed and all else is held fixed, $P$ becomes $+0.031$, so in this model exchange causes the reversal.

The density step is 2.8 % of $n_1$. Since $\lambda_x\propto n^{-1/2}$, $\lambda_1$ rises by $0.5\times0.028\times1.004\approx0.014$ nm during the step. Its average over the step differs from the starting value by about 2 %, which is the error of the linear figure relative to the field found.

With the detector held fixed, the upper density gives:

| $n_1$ ($10^{11}$ cm⁻²) | $\lambda_1$ (nm) | $P$ |
|---|---|---|
| 2 | −0.758 | −0.039 |
| 6 | −0.158 | −0.008 |
| 10 | 0.027 | 0.001 |
| 20 | 0.213 | 0.010 |

For equally filled spin states and without correlation, the formula places the sign change at $n_c=9.2\times10^{11}\ \mathrm{cm^{-2}}$.

## Second derivation: the energy minimum, and what the result assumes

The gas has density $n_1$, the detector $n_2$, and $d_2$ is their distance. A field $E_0$ lies above the gas and $E_p$ below it; the $z$ axis points downwards. Each layer has a length $\lambda=(\varepsilon/e^2)d\mu/dn$. The first derivation gave $P=\delta E_p/\delta E_0=\lambda_1/(d_2+\lambda_1+\lambda_2)$ and, for a thin unpolarized gas at zero temperature with kinetic and exchange energy, $\lambda=a/4-1/(2\pi k_F)$. Here $a=4\pi\varepsilon\hbar^2/(me^2)$ and $k_F=\sqrt{2\pi n}$. Both results are now obtained from total energies, without using the energy of a single electron.

**Energy of the structure.** Hold $E_0$ fixed. Because no field passes the detector, the charge on the gate fixes the total electron density $N=n_1+n_2$, with $\delta N=\varepsilon\,\delta E_0/e$. The electrons may still divide themselves between the layers. Let $p$ be the fixed positive charge density at the detector, in units of $e$. Gauss's law there gives

$$E_p=\frac e\varepsilon(n_2-p).$$

Let $g_1(n_1)$ and $g_2(n_2)$ be the internal energies of the layers per area. With the field energy between them, the total is

$$W=g_1(n_1)+g_2(n_2)+\frac{\varepsilon d_2}{2}E_p^2+C\,n_2,\qquad n_2=N-n_1 .$$

The constant $C$ contains the band offset and any fixed bias between the contacts. The field energy above the gas is constant and has been left out.

When $n_1$ rises at fixed $N$, $n_2$ falls by the same amount and $E_p$ changes by $-e/\varepsilon$ per unit density. With $g'=\mu$, the first derivative is

$$\frac{\partial W}{\partial n_1}=\mu_1-\mu_2-e\,d_2E_p-C=0 .$$

The second derivative is

$$\frac{\partial^2W}{\partial n_1^2}=\mu_1'+\mu_2'+\frac{e^2d_2}{\varepsilon}=\frac{e^2}{\varepsilon}(d_2+\lambda_1+\lambda_2).$$

Now change $N$ slightly and require the first derivative to remain zero:

$$\mu_1'\,\delta n_1-\left(\mu_2'+\frac{e^2d_2}{\varepsilon}\right)\delta n_2=0 .$$

Put $\delta n_1=\delta N-\delta n_2$ and multiply by $\varepsilon/e^2$:

$$\lambda_1\,\delta N=(d_2+\lambda_1+\lambda_2)\,\delta n_2 .$$

Since $\delta E_p=e\,\delta n_2/\varepsilon$ and $\delta E_0=e\,\delta N/\varepsilon$, the ratio $\delta n_2/\delta N$ is $P$, and the earlier formula returns. For the GaN example, a numerical minimization of $W$ that used energy values alone gave $P=-0.01704$, in agreement with the formula.

The second derivative adds information that the balance of potentials did not contain. With respect to transfer of charge between the layers, the stationary point is a minimum if $d_2+\lambda_1+\lambda_2>0$. A stable reversal at fixed $E_0$ therefore requires

$$-(d_2+\lambda_2)<\lambda_1<0 .$$

The example has $\lambda_1=-0.34$ nm against a lower limit of $-20.4$ nm. If the gate voltage is held fixed instead of $E_0$, charge can also move between the gate and the gas. With $d_1$ the distance from gate to gas, the limit is then stricter, $\lambda_1>-d_1(d_2+\lambda_2)/(d_1+d_2+\lambda_2)$, or $-10.1$ nm here. Both conditions concern uniform changes of the layer densities at equal spin populations. They do not exclude an instability towards a density pattern, nor one towards spin polarization. With kinetic and first-order exchange energy alone the two spins are independent, so moving electrons from one spin to the other costs no field energy and has a curvature with the sign of $\mu_1'$. In that model the unpolarized gas is therefore unstable to polarization everywhere below $n_c$. It is correlation, taken up below, that favours the unpolarized state at the density of the example.

The balance of potentials and the energy minimum give the same formula for $P$, and the second also shows when a reversed field is stable against transfer of charge between the layers. It remains to obtain $\lambda$ from the total energy of the gas, and to examine the shared assumptions and the effects of thickness, correlation, spin and temperature.

Numerical values quoted here were computed with a short program.
